# Why Surface-Potential Sign Does Not Fix Ferroelectric Polarization Direction: a numerical check

```python
"""
Result under test: the Kelvin-probe reading over a ferroelectric film is
  V = V0 + [ (P + s)*d/eps_f + s*(lam_t + lam_b) ] / eps0,
so its sign does not fix the sign of P. With s = -theta*P the sign inverts
at theta_star = 1/(1 + eps_f*(lam_t + lam_b)/d), which is below 1.
Symbols: P zero-field polarization (positive toward the free surface),
s adsorbed charge per area, d film thickness, eps_f film permittivity,
lam_t = adlayer thickness / adlayer permittivity,
lam_b = Thomas-Fermi length / electrode permittivity,
V0 contact offset; bias on the tip, back electrode grounded.
The independent road is a finite-volume Poisson solution with a tip at a
finite gap, whose force at the drive frequency is nulled.
All internal quantities are in SI units, except the band gap, which is in eV.
"""
import numpy as np
from scipy.constants import e, epsilon_0 as eps0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nm = 1e-9
P0 = 0.25                 # C/m2, rough value for barium titanate
d = 200 * nm
eps_f = 100.0
h_ad, eps_ad = 0.2 * nm, 10.0
l_tf, eps_el = 0.08 * nm, 8.0
V0 = 0.4                  # V
E_c = 1e7                 # V/m, rough coercive field
gap_eV = 3.2              # rough band gap
lam_t, lam_b = h_ad / eps_ad, l_tf / eps_el
lam = lam_t + lam_b


def poisson(V_tip, P, s, gap=20 * nm, s_in=0.0, depth=20 * nm,
            rho=0.0, ef=eps_f):
    """Return gap field and mid-film field for a given tip bias."""
    layers = [(20 * l_tf, 800, eps_el), (d, 200, ef),
              (h_ad, 10, eps_ad), (gap, 20, 1.0)]
    width = np.concatenate([np.full(n, t / n) for t, n, _ in layers])
    perm = np.concatenate([np.full(n, er) for _, n, er in layers])
    n_el, n_f, n_ad = 800, 200, 10
    pol = np.zeros(len(width))
    pol[n_el:n_el + n_f] = P
    vol = np.zeros(len(width))
    vol[n_el:n_el + n_f] = rho
    tf = np.zeros(len(width))
    tf[:n_el] = eps0 * eps_el / l_tf**2
    cond = eps0 * perm / width
    # inner nodes: half of each neighbouring cell belongs to a node
    charge = 0.5 * (vol[:-1] * width[:-1] + vol[1:] * width[1:])
    response = 0.5 * (tf[:-1] * width[:-1] + tf[1:] * width[1:])
    charge[n_el + n_f + n_ad - 1] += s
    inner = n_el + int(round((d - depth) / (d / n_f)))
    charge[inner - 1] += s_in
    rhs = charge - (pol[1:] - pol[:-1])
    phi_tip = V_tip - V0
    rhs[-1] += cond[-1] * phi_tip
    band = np.zeros((3, len(rhs)))
    band[1] = cond[:-1] + cond[1:] + response
    band[0, 1:] = -cond[1:-1]
    band[2, :-1] = -cond[1:-1]
    phi = np.concatenate([[0.0], solve_banded((1, 1), band, rhs),
                          [phi_tip]])
    field = -np.diff(phi) / width
    return field[-1], field[n_el + n_f // 2]


def kelvin_null(P, s, **kw):
    """Tip dc bias at which the force has no part at the drive frequency."""
    phase = 2 * np.pi * np.arange(8) / 8

    def first_harmonic(V_dc):
        fields = np.array([poisson(V_dc + 0.5 * np.sin(t), P, s, **kw)[0]
                           for t in phase])
        return 2 * np.mean(0.5 * eps0 * fields**2 * np.sin(phase))
    a, b = first_harmonic(-1.0), first_harmonic(1.0)
    return -1.0 - 2.0 * a / (b - a)


def reading(P, s, s_in=0.0, depth=20 * nm, rho=0.0):
    """Derived formula for the Kelvin reading."""
    total = (P + s) * d / eps_f + s * lam
    total += s_in * (lam_b + (d - depth) / eps_f)
    total += rho * (lam_b * d + d**2 / (2 * eps_f))
    return V0 + total / eps0


tol = 2e-4   # V, mesh error of the electrode screening layer
thetas = [0.98, 0.99, 1.00, 1.01]
for P in (P0, -P0):
    for th in thetas:
        for gap in (20 * nm, 60 * nm):
            v_num = kelvin_null(P, -th * P, gap=gap)
            assert abs(v_num - reading(P, -th * P)) < tol
        E_num = poisson(v_num, P, -th * P)[1]
        E_formula = -(1 - th) * P / (eps0 * eps_f)
        assert abs(E_num - E_formula) < 1e4   # V/m

# inversion threshold, found from the numerical null
theta_star = 1 / (1 + eps_f * lam / d)
theta_num = brentq(lambda t: kelvin_null(P0, -t * P0) - V0, 0.95, 1.02)
assert abs(theta_num - theta_star) < 1e-5
assert theta_star < 1

# the same reading from the opposite polarization
V_up = reading(P0, -0.98 * P0)
s_down = (eps0 * (V_up - V0) + P0 * d / eps_f) / (d / eps_f + lam)
theta_down = s_down / P0
assert abs(kelvin_null(-P0, s_down) - kelvin_null(P0, -0.98 * P0)) < tol
E_down = (1 - theta_down) * P0 / (eps0 * eps_f)

# trapped electrons that cancel the signal of the up domain
depth = 20 * nm
s_trap = -eps0 * (V_up - V0) / (lam_b + (d - depth) / eps_f)
assert abs(kelvin_null(P0, -0.98 * P0, s_in=s_trap) - V0) < tol
assert kelvin_null(P0, -0.98 * P0, s_in=2 * s_trap) < V0 - 0.1

# ionized donors
N_don = 1e23
V_don = reading(0, 0, rho=e * N_don) - V0
v_num = kelvin_null(P0, -0.98 * P0, rho=e * N_don)
assert abs(v_num - V_up - V_don) < tol

# warming with frozen adsorbed charge
pyro, dT, eps_slope = -2e-4, 10.0, 0.003   # C/m2K, K, 1/K (rough)
dV_warm = pyro * dT * d / (eps0 * eps_f)
for sign in (1, -1):
    for th in thetas:
        s = -sign * th * P0
        cold = kelvin_null(sign * P0, s)
        P_hot = sign * (P0 + pyro * dT)
        hot = kelvin_null(P_hot, s)
        assert abs(hot - cold - sign * dV_warm) < tol
        hot_eps = kelvin_null(P_hot, s, ef=eps_f * (1 + eps_slope * dT))
        assert (hot_eps - cold) * sign < 0
V_warm = V_up + dV_warm
assert V_warm < V0
s98 = -0.98 * P0
V_warm_eps = kelvin_null(P0 + pyro * dT, s98,
                         ef=eps_f * (1 + eps_slope * dT))
dT_zero = -(V_up - V0) / (pyro * d / (eps0 * eps_f))


def stripe_centre(w, P, s, eps_x=2000.0, z=20 * nm):
    """Potential above the centre of an up stripe of width w, no tip."""
    n_max = int(35 * w / (np.pi * z)) + 3
    n = np.arange(1, n_max, 2)
    k = n * np.pi / w
    q = k * np.sqrt(eps_x / eps_f)
    decay = np.exp(-q * d)
    coth = (1 + decay**2) / (1 - decay**2)
    csch = 2 * decay / (1 - decay**2)
    step_t, step_b = s * lam_t / eps0, s * lam_b / eps0
    top = (P + s) / eps0 - k * step_t + eps_f * q * step_b * csch
    film_top = top / (k + eps_f * q * coth)
    weight = 4 / (np.pi * n) * (-1.0)**((n - 1) // 2)
    return np.sum(weight * (film_top + step_t) * np.exp(-k * z))


assert abs(stripe_centre(1e-3, P0, s98) - (V_up - V0)) < 2e-3
V_10um = stripe_centre(10e-6, P0, s98)
V_1um = stripe_centre(1e-6, P0, s98)

# nonlinear response: quartic Landau energy with the same small-field slope


def landau_field(P):
    return (P**3 / P0**2 - P) / (2 * eps0 * (eps_f - 1))


P_nl = brentq(lambda p: eps0 * landau_field(p) + p + s98,
              0.9 * P0, 1.1 * P0)
V_nl = -landau_field(P_nl) * d + s98 * lam / eps0
assert V_10um > 0 and V_nl > 0
E_98 = -0.02 * P0 / (eps0 * eps_f)
assert max(abs(E_98), abs(E_down)) < E_c
assert abs(E_98) * d < gap_eV

print("INPUTS (rough or round model values)")
print(f"polarization P = {P0*100:.1f} uC/cm2")
print(f"film thickness = {d/nm:.0f} nm, permittivity = {eps_f:.0f}")
print(f"adlayer = {h_ad/nm:.2f} nm, permittivity = {eps_ad:.0f}")
print(f"Thomas-Fermi length = {l_tf/nm:.2f} nm, perm. = {eps_el:.0f}")
print(f"lam_t = {lam_t/nm:.3f} nm, lam_b = {lam_b/nm:.3f} nm")
print(f"contact offset V0 = {V0:.2f} V")
print(f"coercive field = {E_c/1e5:.0f} kV/cm, band gap = {gap_eV:.1f} eV")
print("SCALES")
print(f"bound charge P/e = {P0/e/1e4:.3e} cm^-2")
print(f"linear voltage scale P d/(eps0 eps_f) = "
      f"{P0*d/eps0/eps_f:.2f} V")
print(f"linear field scale = {P0/eps0/eps_f/1e8:.2f} MV/cm")
print(f"separation voltage P lam/eps0 = {P0*lam/eps0:.3f} V")
print(f"theta_star formula = {theta_star:.5f}")
print(f"theta_star Poisson = {theta_num:.5f}")
print(f"smallest theta allowed by coercive field = "
      f"{1-E_c*eps0*eps_f/P0:.4f}")
print("READINGS: theta, V-V0 up, raw V up, raw V down (V), E_film up")
for th in thetas:
    up, down = reading(P0, -th * P0), reading(-P0, th * P0)
    Ef = -(1 - th) * P0 / (eps0 * eps_f) / 1e5
    print(f"{th:.2f} {up-V0:+.3f} {up:+.3f} {down:+.3f} "
          f"{Ef+0.0:+.1f} kV/cm")
print(f"Poisson null, up, theta 0.98: {kelvin_null(P0, s98):+.4f} V")
print("SAME READING FROM OPPOSITE POLARIZATION")
print(f"up theta = 0.9800, down theta = {theta_down:.4f}")
print(f"common V-V0 = {V_up-V0:+.3f} V")
print(f"film field in down domain = {E_down/1e5:+.1f} kV/cm")
print("TRAPPED ELECTRONS, up domain, theta 0.98")
print(f"depth = {depth/nm:.0f} nm")
print(f"density that cancels V-V0 = {-s_trap/e/1e4:.3e} cm^-2")
print(f"fraction of bound charge = {-s_trap/P0*100:.2f} %")
print("WARMING, up domain, theta 0.98 before warming")
print(f"pyroelectric coefficient = {pyro*1e5:.0f} nC/(cm2 K)")
print(f"warming = {dT:.0f} K, change of V = {dV_warm:+.3f} V")
print(f"V-V0 after warming = {V_warm-V0:+.3f} V")
print(f"theta after warming = {-s98/(P0+pyro*dT):.4f}")
print(f"warming that brings V-V0 to zero = {dT_zero:.1f} K")
print("NEGLECTED EFFECTS, up domain, theta 0.98")
print(f"V-V0 in the simple model = {V_up-V0:+.3f} V")
print(f"centre of 10 um stripe (in-plane perm. 2000) = {V_10um:+.3f} V")
print(f"centre of 1 um stripe = {V_1um:+.3f} V")
print(f"with quartic Landau response = {V_nl:+.3f} V")
print(f"permittivity slope = {eps_slope*100:.1f} %/K")
print(f"after warming, linear film with this slope = {V_warm_eps-V0:+.3f} V")
print(f"donors {N_don/1e6:.0e} cm^-3, ionized, add {V_don:+.3f} V")
print(f"film voltage = {abs(E_98)*d:.2f} V")
print(f"nominal adlayer field = {0.98*P0/eps0/eps_ad/1e8:.1f} MV/cm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough or round model values)
polarization P = 25.0 uC/cm2
film thickness = 200 nm, permittivity = 100
adlayer = 0.20 nm, permittivity = 10
Thomas-Fermi length = 0.08 nm, perm. = 8
lam_t = 0.020 nm, lam_b = 0.010 nm
contact offset V0 = 0.40 V
coercive field = 100 kV/cm, band gap = 3.2 eV
SCALES
bound charge P/e = 1.560e+14 cm^-2
linear voltage scale P d/(eps0 eps_f) = 56.47 V
linear field scale = 2.82 MV/cm
separation voltage P lam/eps0 = 0.847 V
theta_star formula = 0.98522
theta_star Poisson = 0.98522
smallest theta allowed by coercive field = 0.9646
READINGS: theta, V-V0 up, raw V up, raw V down (V), E_film up
0.98 +0.299 +0.699 +0.101 -56.5 kV/cm
0.99 -0.274 +0.126 +0.674 -28.2 kV/cm
1.00 -0.847 -0.447 +1.247 +0.0 kV/cm
1.01 -1.420 -1.020 +1.820 +28.2 kV/cm
Poisson null, up, theta 0.98: +0.6993 V
SAME READING FROM OPPOSITE POLARIZATION
up theta = 0.9800, down theta = 0.9904
common V-V0 = +0.299 V
film field in down domain = +27.0 kV/cm
TRAPPED ELECTRONS, up domain, theta 0.98
depth = 20 nm
density that cancels V-V0 = 9.138e+11 cm^-2
fraction of bound charge = 0.59 %
WARMING, up domain, theta 0.98 before warming
pyroelectric coefficient = -20 nC/(cm2 K)
warming = 10 K, change of V = -0.452 V
V-V0 after warming = -0.152 V
theta after warming = 0.9879
warming that brings V-V0 to zero = 6.6 K
NEGLECTED EFFECTS, up domain, theta 0.98
V-V0 in the simple model = +0.299 V
centre of 10 um stripe (in-plane perm. 2000) = +0.298 V
centre of 1 um stripe = -0.130 V
with quartic Landau response = +0.266 V
permittivity slope = 0.3 %/K
after warming, linear film with this slope = -0.172 V
donors 1e+17 cm^-3, ionized, add +0.366 V
film voltage = 1.13 V
nominal adlayer field = 27.7 MV/cm
all assertions hold
```
